# Wagner growth of magnetite and its steepest oxygen-potential gradient: test program

```python
"""Wagner growth of magnetite with D = DV*a**(2/3) + DI*a**(-2/3).

Result under test: X dX/dt = K for a layer fed with iron from its substrate,
K = DV*(a2**(2/3)-a1**(2/3)) + DI*(a1**(-2/3)-a2**(-2/3)),
and the oxygen potential RT ln(a) is steepest where D is smallest.
a = oxygen pressure / 1 bar, u = ln(a); 1 = inner face, 2 = outer face.
D is the component self-diffusivity of iron in cm2/s; X is layer thickness.
On saturated wustite Fe(1-y)O the growth constant is g*K, g = 1+3/(1-4y).
Material inputs are rough typical values, not measured results.
"""
import numpy as np
import sympy as sp
from scipy.constants import R, physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, root

FARADAY = physical_constants["Faraday constant"][0]
T = 1473.0
DV, DI = 4.0e-6, 1.5e-14
p1, p2 = 1.0e-9, 1.0e-3
thickness_um = 100.0
y_wustite = 0.12
u1, u2 = np.log(p1), np.log(p2)


def diffusivity(u, dv=DV, di=DI):
    return dv * np.exp(2*u/3) + di * np.exp(-2*u/3)


def rate_formula(ua, ub, dv=DV, di=DI):
    return (dv * (np.exp(2*ub/3) - np.exp(2*ua/3))
            + di * (np.exp(-2*ua/3) - np.exp(-2*ub/3)))


def steepest_formula(ua, ub, dv=DV, di=DI):
    ustar = 0.75 * np.log(di/dv)
    sa, sb = 2*(ua-ustar)/3, 2*(ub-ustar)/3
    return np.clip(-np.sinh(sa)/(np.sinh(sb)-np.sinh(sa)), 0, 1)


# Defect contents from a free energy per Fe atom, open to oxygen (kT = 1).
v, i, m = sp.symbols("v i m", positive=True)
fe2, fe3 = 1 - 3*v + 2*i, 2 + 2*v - 2*i
crystal = (12*v + 12*i + v*sp.log(v/3) + fe2*sp.log(fe2/3)
           + fe3*sp.log(fe3/3) + i*sp.log(i) + (1-i)*sp.log(1-i))
omega = (crystal - 2*m)/(3 - v + i)
omega_f = sp.lambdify((v, i, m), omega, "numpy")
slope_v = sp.lambdify((v, i, m), sp.diff(omega, v), "numpy")
slope_i = sp.lambdify((v, i, m), sp.diff(omega, i), "numpy")


def defects(log_pressure):
    def stationary(z):
        vv, ii = np.exp(z)
        return [slope_v(vv, ii, log_pressure),
                slope_i(vv, ii, log_pressure)]
    guess = [2*log_pressure/3 - 12.75, -2*log_pressure/3 - 11.25]
    answer = root(stationary, guess)
    assert np.max(np.abs(stationary(answer.x))) < 1e-7
    return np.exp(answer.x)


low, middle, high = defects(-1.0), defects(0.0), defects(1.0)
exponents = np.log(high/low)/2
assert abs(exponents[0] - 2/3) < 1e-3
assert abs(exponents[1] + 2/3) < 1e-3
iron_slope = (omega_f(*high, 1.0) - omega_f(*low, -1.0))/2
assert abs(iron_slope + 2/3) < 1e-4
rich = defects(13.5)[0]
dilute_rich = middle[0]*np.exp(2*13.5/3)
assert abs(rich*((1+rich)/(1-3*rich))**(8/3)/dilute_rich - 1) < 1e-3


# Closed rate against direct quadrature.
K = rate_formula(u1, u2)
K_quad = 2/3*quad(diffusivity, u1, u2, epsabs=0, epsrel=1e-11)[0]
assert abs(K_quad/K - 1) < 1e-9


# Steady profile by shooting, without using its closed solution.
def shoot(ua, ub, cells=4000):
    sample = diffusivity(np.linspace(ua, ub, 1001))

    def integrate(log_rate, points=None):
        return solve_ivp(
            lambda x, u: np.exp(log_rate)/(2/3*diffusivity(u)),
            (0, 1), [ua], method="DOP853", t_eval=points,
            rtol=1e-10, atol=1e-11)
    lower = np.log(0.9*2/3*(ub-ua)*sample.min())
    upper = np.log(1.1*2/3*(ub-ua)*sample.max())
    log_rate = brentq(lambda q: integrate(q).y[0, -1]-ub, lower, upper)
    x = np.linspace(0, 1, cells+1)
    return np.exp(log_rate), x, integrate(log_rate, x).y[0]


ustar = 0.75*np.log(DI/DV)
windows = [(u1, u2), (ustar+1, ustar+5), (ustar-5, ustar-1)]
for n, (ua, ub) in enumerate(windows):
    rate_n, x_n, u_n = shoot(ua, ub)
    assert abs(rate_n/rate_formula(ua, ub) - 1) < 1e-6
    mid_n = (x_n[1:]+x_n[:-1])/2
    place_n = mid_n[np.argmax(np.diff(u_n))]
    assert abs(place_n - steepest_formula(ua, ub)) < 5e-4
    assert np.argmax(np.diff(np.exp(u_n))) == len(mid_n)-1
    if n == 0:
        K_shot, x, u_profile, place_shot = rate_n, x_n, u_n, place_n

Dm = 2*np.sqrt(DV*DI)
s1, s2 = 2*(u1-ustar)/3, 2*(u2-ustar)/3
xi = steepest_formula(u1, u2)
closed_profile = ustar + 1.5*np.arcsinh(
    np.sinh(s1) + x*(np.sinh(s2)-np.sinh(s1)))
assert np.max(np.abs(closed_profile-u_profile)) < 1e-5
gradient = np.diff(u_profile)/np.diff(x)
peak = 1.5*K/Dm
assert abs(gradient.max()/peak - 1) < 1e-3
band = 2*np.sqrt(3)*Dm/K
band_drop = 2*np.arccosh(2)/(s2-s1)
steep = gradient > gradient.max()/2
assert abs(steep.mean() - band) < 6e-4
assert abs(np.diff(u_profile)[steep].sum()/(u2-u1) - band_drop) < 6e-3


# Moving layer: eta is position/X in the fixed oxygen lattice.
# theta is the share of growth at the inner face; content = vacancies at 2.
def inner_state(log_k, theta, content):
    def equations(eta, state):
        u, flux = state
        du = flux*np.exp(log_k)/(2*diffusivity(u))
        dvac = 2/3*content*np.exp(2*(u-u2)/3)*du
        return [du, -eta*dvac]
    run = solve_ivp(equations, (1-theta, -theta),
                    [u2, (3-content)*(1-theta)], method="DOP853",
                    rtol=1e-10, atol=1e-11)
    return run.y[:, -1]


def metal_growth(content):
    return np.exp(brentq(lambda q: inner_state(q, 0, content)[0]-u1,
                         np.log(K)-1, np.log(K)+1))


g = 1 + 3/(1-4*y_wustite)


def wustite_growth(content):
    def mismatch(z):
        u_in, flux_in = inner_state(z[0], z[1], content)
        v_in = content*np.exp(2*(u1-u2)/3)
        released = 4*(1-y_wustite) - (3-v_in)
        return [u_in-u1, flux_in-released*z[1]]
    answer = root(mismatch, [np.log(0.9*g*K), 0.83],
                  options={"eps": 1e-5})
    assert np.max(np.abs(mismatch(answer.x))) < 1e-6
    return np.exp(answer.x[0])


assert abs(metal_growth(0)/K - 1) < 1e-6
k_wustite = wustite_growth(0)
assert abs(k_wustite/(g*K) - 1) < 1e-5

# Sizes of neglected effects, with rough auxiliary inputs.
v_dilute = 0.025


def true_vacancies(dilute):
    return brentq(lambda q: q*((1+q)/(1-3*q))**(8/3)-dilute,
                  0, 0.3, xtol=1e-15)


def nondilute_diffusivity(u):
    dilute = v_dilute*np.exp(2*(u-u2)/3)
    ratio = true_vacancies(dilute)/dilute
    return DV*np.exp(2*u/3)*ratio + DI*np.exp(-2*u/3)


K_nondilute = 2/3*quad(nondilute_diffusivity, u1, u2,
                       epsabs=0, epsrel=1e-8)[0]
storage_metal = metal_growth(v_dilute)/K - 1
storage_wustite = wustite_growth(v_dilute)/(g*K) - 1
fV, fI = 0.5, 1.0
K_corr = rate_formula(u1, u2, DV/fV, DI/fI)
xi_corr = steepest_formula(u1, u2, DV/fV, DI/fI)
DO = 1e-12
K_oxygen = 2/3*quad(lambda u: diffusivity(u)+0.75*DO,
                    u1, u2, epsabs=0, epsrel=1e-10)[0]
peak_oxygen = 1.5*K_oxygen/(Dm+0.75*DO)
sigma_e, molar_volume = 200.0, 45.0
Dmax = max(diffusivity(u1), diffusivity(u2))
sigma_ion = 3/molar_volume*(8/3)**2*FARADAY**2*Dmax/(R*T)
ion_share = sigma_ion/(sigma_ion+sigma_e)
K_double = rate_formula(u1, np.log(2*p2))
xi_double = steepest_formula(u1, np.log(2*p2))

X_cm = thickness_um*1e-4
peak_kJ = R*T*peak/thickness_um/1000
mean_kJ = R*T*(u2-u1)/thickness_um/1000
vac_share = DV*(np.exp(2*u2/3)-np.exp(2*u1/3))/K


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K")
show("D_V", DV, "cm2/s")
show("D_I", DI, "cm2/s")
show("Inner oxygen pressure", p1, "bar")
show("Outer oxygen pressure", p2, "bar")
show("Layer thickness", thickness_um, "um")
show("Vacancy exponent from free energy", exponents[0])
show("Interstitial exponent from free energy", exponents[1])
show("Iron potential slope d(mu_Fe/RT)/du", iron_slope)
show("D at inner face", diffusivity(u1), "cm2/s")
show("D at outer face", diffusivity(u2), "cm2/s")
show("Minimum D", Dm, "cm2/s")
show("Pressure at minimum D", np.exp(ustar), "bar")
show("s at inner face", s1)
show("s at outer face", s2)
show("K from formula", K, "cm2/s", 6)
show("K from quadrature", K_quad, "cm2/s", 6)
show("K from shooting", K_shot, "cm2/s", 6)
show("K converted", K*1e8, "um2/s")
show("Vacancy share of K", 100*vac_share, "%")
show("Steepest position x/X, formula", xi)
show("Steepest position x/X, shooting", place_shot)
show("Steepest position from inner face", xi*thickness_um, "um")
show("Peak O2 potential gradient", peak_kJ, "kJ/mol/um")
show("Mean O2 potential gradient", mean_kJ, "kJ/mol/um")
show("Peak/mean gradient", peak_kJ/mean_kJ)
show("Half-peak band, share of thickness", 100*band, "%")
show("Half-peak band, share of potential drop", 100*band_drop, "%")
show("Time to thickness, iron-fed", X_cm**2/(2*K), "s")
show("Wustite iron deficit y", y_wustite)
show("Growth factor g on wustite", g)
show("k on wustite, g*K", g*K, "cm2/s")
show("k on wustite, moving-boundary solution", k_wustite, "cm2/s")
show("Time to thickness on wustite", X_cm**2/(2*g*K), "s")
show("Assumed dilute-law vacancies at outer face", v_dilute, "per Fe3O4")
show("Non-dilute vacancies there", true_vacancies(v_dilute), "per Fe3O4")
show("Non-dilute change of K", 100*(K_nondilute/K-1), "%", 3)
show("Defect storage change of k, iron-fed", 100*storage_metal, "%", 3)
show("Defect storage change of k, wustite", 100*storage_wustite, "%", 3)
show("Assumed vacancy correlation factor", fV)
show("Assumed interstitial correlation factor", fI)
show("K if inputs are tracer values", K_corr, "cm2/s")
show("Steepest x/X if inputs are tracer values", xi_corr)
show("Assumed oxygen diffusivity", DO, "cm2/s")
show("Oxygen diffusion change of K", 100*(K_oxygen/K-1), "%", 3)
show("Oxygen diffusion change of peak", 100*(peak_oxygen/peak-1), "%", 3)
show("Assumed electronic conductivity", sigma_e, "S/cm")
show("Assumed molar volume", molar_volume, "cm3/mol")
show("Largest ionic conductivity", sigma_ion, "S/cm", 3)
show("Largest ionic share of conduction", 100*ion_share, "%", 3)
show("K with outer pressure doubled", K_double, "cm2/s")
show("Steepest x/X with outer pressure doubled", xi_double)
print("no test failed")
```

It prints:

```
Temperature: 1473 K
D_V: 4e-06 cm2/s
D_I: 1.5e-14 cm2/s
Inner oxygen pressure: 1e-09 bar
Outer oxygen pressure: 0.001 bar
Layer thickness: 100 um
Vacancy exponent from free energy: 0.66657
Interstitial exponent from free energy: -0.66658
Iron potential slope d(mu_Fe/RT)/du: -0.66666
D at inner face: 1.5004e-08 cm2/s
D at outer face: 4.0002e-08 cm2/s
Minimum D: 4.899e-10 cm2/s
Pressure at minimum D: 4.7921e-07 bar
s at inner face: -4.1148
s at outer face: 5.0956
K from formula: 5.49945e-08 cm2/s
K from quadrature: 5.49945e-08 cm2/s
K from shooting: 5.49945e-08 cm2/s
K converted: 5.4995 um2/s
Vacancy share of K: 72.727 %
Steepest position x/X, formula: 0.27268
Steepest position x/X, shooting: 0.27263
Steepest position from inner face: 27.268 um
Peak O2 potential gradient: 20.623 kJ/mol/um
Mean O2 potential gradient: 1.692 kJ/mol/um
Peak/mean gradient: 12.188
Half-peak band, share of thickness: 3.0859 %
Half-peak band, share of potential drop: 28.597 %
Time to thickness, iron-fed: 909.18 s
Wustite iron deficit y: 0.12
Growth factor g on wustite: 6.7692
k on wustite, g*K: 3.7227e-07 cm2/s
k on wustite, moving-boundary solution: 3.7227e-07 cm2/s
Time to thickness on wustite: 134.31 s
Assumed dilute-law vacancies at outer face: 0.025 per Fe3O4
Non-dilute vacancies there: 0.020087 per Fe3O4
Non-dilute change of K: -7.85 %
Defect storage change of k, iron-fed: 0.462 %
Defect storage change of k, wustite: -0.378 %
Assumed vacancy correlation factor: 0.5
Assumed interstitial correlation factor: 1
K if inputs are tracer values: 9.4991e-08 cm2/s
Steepest x/X if inputs are tracer values: 0.15783
Assumed oxygen diffusivity: 1e-12 cm2/s
Oxygen diffusion change of K: 0.0126 %
Oxygen diffusion change of peak: -0.14 %
Assumed electronic conductivity: 200 S/cm
Assumed molar volume: 45 cm3/mol
Largest ionic conductivity: 0.0144 S/cm
Largest ionic share of conduction: 0.00721 %
K with outer pressure doubled: 7.8491e-08 cm2/s
Steepest x/X with outer pressure doubled: 0.19105
no test failed
```
